**Charge pumping: logarithmic frequency law and its corrections**

For triangular gate pulses, a uniform interface-state density \(D\) and an emission window fixed between flat band and threshold, the recombined charge per cycle is \(Q=2ADkT\ln(f/f_0)\), in units of the elementary charge. Here \(A\) is the gate area, \(kT\) the thermal energy, \(f\) the frequency and \(f_0\) the extrapolated zero, which is proportional to the geometric-mean capture cross section. The law holds for \(f\gg f_0\), as long as capture is complete in every pulse and the emission edges stay inside the gap. The program integrates a two-way emission rate equation over energy and asserts agreement with this law for two ramp asymmetries and three pairs of cross sections; the largest relative difference printed is \(3.65\times10^{-7}\). It also simulates occupancy through the whole cycle, with surface carrier densities from MOS electrostatics, and asserts agreement within 2% with a formula in which the emission window moves with frequency. A plain straight-line fit to that simulation gives 0.91 of the true density and 0.29 of the true mean cross section. Correcting the frequency axis for the moving window brings these ratios to 0.998 and 0.986. The remaining output sizes the effects of a U-shaped state density, thermal speed, temperature, oxide field, tunnelling, trapped charge, carrier density and channel diffusion.

## Program and output

```python
"""Charge pumping with triangular gate pulses and a uniform interface-state density.

Result under test, for a fixed emission window between flat band and threshold:
the active energy range (recombined carriers per area and
cycle, divided by the state density D) is
    range = 2 kT ln(f / f0),
    f0 = exp(gamma) v n_i sqrt(sigma_n sigma_p) (W / swing) sqrt(alpha (1 - alpha)).
It RISES with frequency f.  It holds for f >> f0, as long as capture is complete
and the emission edges stay inside the gap.  kT: thermal energy (eV); gamma: Euler's constant;
v: thermal speed; n_i: intrinsic density; sigma_n, sigma_p: capture cross sections;
W: gate voltage between flat band and threshold; swing: pulse height;
alpha: rising fraction of the period.  Energies are measured from the intrinsic
level.  Lengths are in cm, times in s, voltages in V, unless a name says otherwise.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq

# Rough typical parameters of an n-channel Si/SiO2 transistor
temperature = 300.0
kT = const.k * temperature / const.e
n_i, v_th = 1e10, 1e7
sigma_n, sigma_p = 4e-15, 2.5e-16
state_density = 3e10
doping, oxide_cm = 1e17, 5e-7
length_cm, width_cm = 1e-4, 1e-3
area = length_cm * width_cm
swing, v_top = 3.0, 2.0              # v_top is measured from flat band
mobility = 300.0
gap = 1.12
euler = np.euler_gamma
eps_si = 11.7 * const.epsilon_0 / 100    # F/cm
c_ox = 3.9 * const.epsilon_0 / 100 / oxide_cm
phi_f = kT * np.log(doping / n_i)


def gate_voltage(phi):
    """Gate voltage from flat band for surface potential phi (Boltzmann carriers)."""
    u = np.asarray(phi) / kT
    shape = (np.expm1(-u) + u) + (n_i / doping) ** 2 * (np.expm1(u) - u)
    charge = np.sqrt(2 * eps_si * const.e * doping * kT * np.maximum(shape, 0))
    return phi + np.sign(phi) * charge / c_ox


window = float(gate_voltage(2 * phi_f))
phi_grid = np.linspace(-0.35, 1.25, 32001)
v_grid = gate_voltage(phi_grid)
assert np.all(np.diff(v_grid) > 0)

dE = 0.001
energy = np.arange(-560, 561) * dE


def zero_frequency(alpha, s_n, s_p):
    return (np.exp(euler) * v_th * n_i * np.sqrt(s_n * s_p)
            * window / swing * np.sqrt(alpha * (1 - alpha)))


def window_range(f, alpha=0.5, s_n=sigma_n, s_p=sigma_p, weight=1.0):
    """Net channel electrons per cycle, from the two-way emission rate equation."""
    en = s_n * v_th * n_i * np.exp(energy / kT)
    ep = s_p * v_th * n_i * np.exp(-energy / kT)
    total = en + ep
    steady = ep / total
    t_fall = window / swing * (1 - alpha) / f
    t_rise = window / swing * alpha / f
    # time integrals of occupancy: full at start of fall, empty at start of rise
    fall = steady * t_fall - (1 - steady) * np.expm1(-total * t_fall) / total
    rise = steady * t_rise + steady * np.expm1(-total * t_rise) / total
    end_rise = -steady * np.expm1(-total * t_rise)
    net = (1 - end_rise) - en * (fall + rise)
    return np.sum(weight * net) * dE


def full_range(f, half_steps=3000):
    """Whole-cycle capture and emission with surface densities from electrostatics."""
    down = v_top - swing * (np.arange(half_steps) + 0.5) / half_steps
    volts = np.concatenate([down, down[::-1]])
    phi = np.interp(volts, v_grid, phi_grid)
    n_surf = n_i * np.exp((phi - phi_f) / kT)
    p_surf = n_i ** 2 / n_surf
    dt = 0.5 / f / half_steps
    levels = energy[::2]
    cn, cp = sigma_n * v_th, sigma_p * v_th
    en = cn * n_i * np.exp(levels / kT)
    ep = cp * n_i * np.exp(-levels / kT)
    net = np.zeros_like(levels)
    occ = None
    for n, p in zip(n_surf, p_surf):
        electron = cn * n + en
        total = electron + cp * p + ep
        steady = (cn * n + ep) / total
        if occ is None:
            occ = steady.copy()
        new = steady + (occ - steady) * np.exp(-total * dt)
        # n p = n_i^2 makes the steady flow zero, so only changes carry electrons
        net += electron / total * (new - occ)
        occ = new
    return np.sum(net) * 2 * dE


def moving_window(f):
    """Gate-voltage span between end of electron and start of hole capture."""
    ramp = swing * 2 * f

    def efold_time(phi):
        h = 1e-4
        return kT * (gate_voltage(phi + h) - gate_voltage(phi - h)) / (2 * h) / ramp

    def electron_end(phi):
        return (np.log(sigma_n * v_th * n_i * efold_time(phi))
                + (phi - phi_f) / kT + euler)

    def hole_start(phi):
        return (np.log(sigma_p * v_th * n_i * efold_time(phi))
                + (phi_f - phi) / kT + euler)

    upper = brentq(electron_end, phi_f, 2 * phi_f + 0.1)
    lower = brentq(hole_start, -0.05, phi_f)
    return float(gate_voltage(upper) - gate_voltage(lower)), upper


def extract(log_f, ranges):
    """Straight-line fit: state density relative to D, zero frequency, cross section."""
    slope, offset = np.polyfit(log_f, ranges, 1)
    f_zero = np.exp(-offset / slope)
    sigma = f_zero * swing / (np.exp(euler) * v_th * n_i * window * 0.5)
    return slope / (2 * kT), f_zero, sigma


freqs = np.array([1e4, 3e4, 1e5, 3e5, 1e6])
log_f = np.log(freqs)
sigma_mean = np.sqrt(sigma_n * sigma_p)
f0 = zero_frequency(0.5, sigma_n, sigma_p)

# Logarithmic law against the rate equation, unequal ramps and cross sections
worst = 0.0
for alpha in (0.5, 0.2):
    for s_n, s_p in ((sigma_n, sigma_p), (1e-15, 1e-15), (2e-16, 3e-15)):
        for f in freqs:
            law = 2 * kT * np.log(f / zero_frequency(alpha, s_n, s_p))
            worst = max(worst, abs(window_range(f, alpha, s_n, s_p) / law - 1))
assert worst < 1e-3    # neglected cross terms are of order (f0/f)^2

# One emission edge alone; the neglected term is about kT times a
t_e = window / swing * 0.5 / 1e5
a_n = sigma_n * v_th * n_i * t_e
a_p = sigma_p * v_th * n_i * t_e
edge_n = -kT * (np.log(a_n) + euler)
edge_p = -kT * (np.log(a_p) + euler)
for a, edge in ((a_n, edge_n), (a_p, edge_p)):
    direct = quad(lambda e: np.exp(-a * np.exp(e / kT)), 0, gap / 2,
                  epsabs=1e-11, limit=200)[0]
    assert abs(direct - edge) < 2 * a * kT + 1e-9

simple = np.array([window_range(f) for f in freqs])
assert np.all(np.diff(simple) > 0)
d_fit, f_fit, sigma_fit = extract(log_f, simple)
assert abs(d_fit - 1) < 1e-3 and abs(sigma_fit / sigma_mean - 1) < 0.01

# Full simulation against the moving-window formula
full = np.array([full_range(f) for f in freqs])
spans = np.array([moving_window(f)[0] for f in freqs])
moving = 2 * kT * (np.log(freqs / f0) - np.log(spans / window))
assert np.all(np.diff(full) > 0)
assert np.max(np.abs(full / moving - 1)) < 0.02   # slowly varying slope of V(phi)
d_full, _, sigma_full = extract(log_f, full)
assert d_full < 1 and sigma_full < sigma_mean
d_cor, _, sigma_cor = extract(log_f + np.log(window / spans), full)
assert abs(d_cor - 1) < 0.03 and abs(sigma_cor / sigma_mean - 1) < 0.15
range_at_f0 = full_range(f0)
assert range_at_f0 > 0

# U-shaped density: twice the midgap value at 0.4 eV from midgap
u_shape = 1 + (energy / 0.4) ** 2
d_u, _, sigma_u = extract(log_f, [window_range(f, weight=u_shape) for f in freqs])
assert sigma_u > sigma_mean

# Other neglected effects
speed = 100 * np.sqrt(const.k * temperature / const.m_e * (1 / 0.92 + 2 / 0.19))
hot = temperature + 10
ni_factor = ((hot / temperature) ** 1.5
             * np.exp(gap / (2 * kT) * (1 - temperature / hot)))
phi_top = np.interp(v_top, v_grid, phi_grid)
v_ox = v_top - phi_top
field = v_ox / oxide_cm * 100            # V/m
barrier, m_ox = 3.1, 0.4
barrier_J = barrier * const.e
b_field = (4 * np.sqrt(2 * m_ox * const.m_e) * barrier_J ** 1.5
           / (3 * const.hbar * const.e))
assert v_ox < barrier
j_tunnel = (const.e ** 3 * field ** 2 / (8 * np.pi * const.h * barrier_J * m_ox)
            * np.exp(-b_field / field * (1 - (1 - v_ox / barrier) ** 1.5))) / 1e4
j_pump = const.e * state_density * simple[0] * freqs[0]
trap_shift = const.e * state_density * simple[-1] / c_ox
transit = (length_cm / 2) ** 2 / (mobility * kT)
time_to_threshold = (v_top - window) / swing * 0.5 / freqs[-1]
n_edge = n_i * np.exp((moving_window(1e6)[1] - phi_f) / kT)


def show(label, value, unit=""):
    print(f"{label}: {value:.4g} {unit}".rstrip())


show("temperature", temperature, "K")
show("thermal energy kT", kT, "eV")
show("intrinsic density", n_i, "cm^-3")
show("thermal speed used", v_th, "cm/s")
show("electron cross section", sigma_n, "cm^2")
show("hole cross section", sigma_p, "cm^2")
show("state density D", state_density, "cm^-2 eV^-1")
show("doping", doping, "cm^-3")
show("oxide thickness", oxide_cm * 1e7, "nm")
show("gate length", length_cm * 1e4, "um")
show("gate width", width_cm * 1e4, "um")
show("gate swing", swing, "V")
show("top of pulse above flat band", v_top, "V")
show("window W = V_T - V_FB", window, "V")
show("factor exp(gamma)", np.exp(euler))
show("f0 from formula", f0, "Hz")
show("worst relative error of log law", worst)
show("emission time at 100 kHz", t_e * 1e6, "us")
show("electron edge above midgap, 100 kHz", edge_n, "eV")
show("hole edge below midgap, 100 kHz", edge_p, "eV")
print("f (kHz) | range (eV): fixed window, full, moving | w (V)")
for i, f in enumerate(freqs):
    print(f"{f/1e3:6.0f} | {simple[i]:.4f} {full[i]:.4f} {moving[i]:.4f}"
          f" | {spans[i]:.3f}")
show("charge per cycle, 100 kHz, fixed window",
     const.e * state_density * area * simple[2] * 1e15, "fC")
show("pumped current, 100 kHz, fixed window",
     const.e * state_density * area * simple[2] * 1e5 * 1e12, "pA")
show("fixed window: fitted D / D", d_fit)
show("fixed window: fitted f0", f_fit, "Hz")
show("fixed window: mean cross section", sigma_fit, "cm^2")
show("same in square angstrom", sigma_fit * 1e16, "A^2")
show("full model, plain fit: D ratio", d_full)
show("full model, plain fit: sigma ratio", sigma_full / sigma_mean)
show("full model, corrected fit: D ratio", d_cor)
show("full model, corrected fit: sigma ratio", sigma_cor / sigma_mean)
show("full model: range left at f0", range_at_f0, "eV")
show("U-shaped density: D ratio to midgap", d_u)
show("U-shaped density: sigma ratio", sigma_u / sigma_mean)
show("rms electron speed, Si masses", speed, "cm/s")
show("n_i factor for 10 K more, gap held fixed", ni_factor)
show("oxide field at pulse top", field / 1e8, "MV/cm")
show("tunnel / pumped current density, 10 kHz", j_tunnel / j_pump)
show("voltage shift from recombining trap charge alone, 1 MHz", trap_shift * 1e3, "mV")
show("electron density at capture end, 1 MHz", n_edge, "cm^-3")
show("channel diffusion time", transit * 1e9, "ns")
show("time from top to threshold, 1 MHz", time_to_threshold * 1e9, "ns")
print("tests ok")
```

Output:

```
temperature: 300 K
thermal energy kT: 0.02585 eV
intrinsic density: 1e+10 cm^-3
thermal speed used: 1e+07 cm/s
electron cross section: 4e-15 cm^2
hole cross section: 2.5e-16 cm^2
state density D: 3e+10 cm^-2 eV^-1
doping: 1e+17 cm^-3
oxide thickness: 5 nm
gate length: 1 um
gate width: 10 um
gate swing: 3 V
top of pulse above flat band: 2 V
window W = V_T - V_FB: 1.074 V
factor exp(gamma): 1.781
f0 from formula: 31.89 Hz
worst relative error of log law: 3.65e-07
emission time at 100 kHz: 1.79 us
electron edge above midgap, 100 kHz: 0.1723 eV
hole edge below midgap, 100 kHz: 0.244 eV
f (kHz) | range (eV): fixed window, full, moving | w (V)
    10 | 0.2972 0.3283 0.3282 | 0.590
    30 | 0.3540 0.3791 0.3790 | 0.662
   100 | 0.4163 0.4354 0.4354 | 0.742
   300 | 0.4731 0.4871 0.4872 | 0.817
  1000 | 0.5353 0.5442 0.5444 | 0.901
charge per cycle, 100 kHz, fixed window: 0.2001 fC
pumped current, 100 kHz, fixed window: 20.01 pA
fixed window: fitted D / D: 1
fixed window: fitted f0: 31.89 Hz
fixed window: mean cross section: 1e-15 cm^2
same in square angstrom: 10 A^2
full model, plain fit: D ratio: 0.9067
full model, plain fit: sigma ratio: 0.2878
full model, corrected fit: D ratio: 0.9983
full model, corrected fit: sigma ratio: 0.9855
full model: range left at f0: 0.08361 eV
U-shaped density: D ratio to midgap: 1.292
U-shaped density: sigma ratio: 2.991
rms electron speed, Si masses: 2.298e+07 cm/s
n_i factor for 10 K more, gap held fixed: 2.113
oxide field at pulse top: 2.01 MV/cm
tunnel / pumped current density, 10 kHz: 7.972e-12
voltage shift from recombining trap charge alone, 1 MHz: 3.726 mV
electron density at capture end, 1 MHz: 2.808e+15 cm^-3
channel diffusion time: 0.3223 ns
time from top to threshold, 1 MHz: 154.3 ns
tests ok
```
